\section*{The 8 nm correction to HEMT charge control, and where it ends}

\section*{Question}

I am trying to understand the charge-control law of a GaAs-channel HEMT,
\[
n_s=\frac{\varepsilon\,(V_g-V_t)}{q\,(d+\Delta d)} ,
\]
where $d$ is the distance from gate to heterointerface. Treating gate and channel as a parallel-plate capacitor gives me the same law without $\Delta d$. I am told that $\Delta d$ is near 8 nm and comes from linearising the subband and Fermi energies in the density. Is it just the average depth of the electrons? I also do not see what stops $n_s$ from growing with $V_g$: at some point the doped barrier should start to hold electrons of its own.

My test structure, counted from the gate, has a donor layer of thickness $d_D=30$ nm with density $N_D=10^{-3}\ \mathrm{nm^{-3}}$, an undoped spacer $d_i=10$ nm, and then the channel. The band offset is $\Delta E_c=0.25$ eV and the gate barrier is $\phi_b=0.80$ V. For the channel I take $m=0.067$ electron masses and relative permittivity 13. I expect $n_s$ to be around $4\times10^{-3}\ \mathrm{nm^{-2}}$, which is $4\times10^{11}\ \mathrm{cm^{-2}}$.

\section*{Answer}

The length $\Delta d$ measures how fast the channel's Fermi energy rises with density. It is related to the depth of the electrons but is not their mean depth. I work in SI units with $q>0$, at zero temperature and without drain bias. The channel has one occupied subband, treated in the Hartree approximation, so exchange and correlation are left out. Both materials have the same $\varepsilon$ and $m$.

\subsection*{From the gate to the channel}

Let $x$ run from the gate ($x=0$) to the interface ($x=d=d_D+d_i$), and set the channel Fermi level to zero. The band edge $E_c$ is an electron energy, so Poisson's equation for a charge density $\rho$ reads $E_c''=q\rho/\varepsilon$. Besides the $n_s$ electrons, the channel side holds a fixed negative depletion charge $-qn_{\rm dep}$ per area, lying well behind them. Write $N=n_s+n_{\rm dep}$. Beyond all this charge the field vanishes, so integrating $E_c''$ from the interface inward gives
\[
0-E_c'(d)=-\frac{q^2N}{\varepsilon}
\quad\Longrightarrow\quad
E_c'(d)=\frac{q^2N}{\varepsilon}.
\]

Let $\mu(n_s)$ be the Fermi energy measured from the channel band edge at the interface. That edge lies at $-\mu$, and the barrier edge beside it at $\Delta E_c-\mu$. Going back towards the gate, the edge falls linearly through the spacer. In the donor layer, at distance $y=d_D-x$ from the spacer, the positive donors reduce the slope to $E_c'=q^2(N-N_Dy)/\varepsilon$. Hence
\begin{equation}
E_c(y)=\Delta E_c-\mu-\frac{q^2Nd_i}{\varepsilon}
-\frac{q^2}{\varepsilon}\left(Ny-\frac{N_Dy^2}{2}\right).
\label{profile}
\end{equation}
At the gate, $y=d_D$, the edge is $\phi_b$ above the metal's Fermi level, which a positive gate voltage lowers by $qV_g$. So $E_c=q(\phi_b-V_g)$ there, and solving for $V_g$ gives
\begin{equation}
qV_g=q\phi_b-\Delta E_c-\frac{q^2N_Dd_D^2}{2\varepsilon}
+\frac{q^2(n_s+n_{\rm dep})d}{\varepsilon}+\mu(n_s).
\label{gate}
\end{equation}
The parallel-plate law results if $\mu$ is treated as constant. Expand it instead about a working density $n_0$:
\begin{equation}
\mu(n_s)\simeq\mu_0+\frac{q^2\Delta d}{\varepsilon}\,n_s,
\qquad
\Delta d=\frac{\varepsilon}{q^2}\left.\frac{d\mu}{dn_s}\right|_{n_0}.
\label{linear}
\end{equation}
The two terms proportional to $n_s$ in \eqref{gate} then combine into $q^2(d+\Delta d)n_s/\varepsilon$. This is your law, with
\begin{equation}
qV_t=q\phi_b-\Delta E_c-\frac{q^2N_Dd_D^2}{2\varepsilon}
+\frac{q^2n_{\rm dep}d}{\varepsilon}+\mu_0 .
\label{threshold}
\end{equation}

\subsection*{The Fermi energy of the channel}

With spin, a subband has $m/(\pi\hbar^2)$ states per area and energy. Filling it from its bottom $E_0$ up to $\mu$ gives
\begin{equation}
\mu=E_0(n_s)+\frac{\pi\hbar^2}{m}n_s .
\label{mu}
\end{equation}

For $E_0$, let $z=x-d$ be the depth in the channel, take the barrier as impenetrable for now, and use the normalised trial function $\psi=\sqrt{b^3/2}\;z\,e^{-bz/2}$. Three averages are needed.

The kinetic energy is
\[
T=\frac{\hbar^2}{2m}\int_0^\infty\psi'^2dz
=\frac{\hbar^2}{2m}\,\frac{b^3}{2}\int_0^\infty\Big(1-\frac{bz}{2}\Big)^2e^{-bz}dz
=\frac{\hbar^2}{2m}\,\frac{b^3}{2}\,\frac{1}{2b}=\frac{\hbar^2b^2}{8m}.
\]

The remote depletion charge gives a uniform field across the electrons. With $\langle z\rangle=3/b$, its energy is $V_{\rm dep}=3q^2n_{\rm dep}/(\varepsilon b)$.

For the electrons' own field, let $Q(z)=\int_z^\infty\psi^2dz'=e^{-t}(1+t+t^2/2)$, with $t=bz$, be the fraction lying deeper than $z$. That fraction sets the field at $z$, so the potential energy is $(q^2n_s/\varepsilon)\int_0^zQ\,dz'$. Averaging over $\psi^2$ and exchanging the order of integration gives
\begin{align*}
V_e&=\frac{q^2n_s}{\varepsilon}\int_0^\infty Q^2dz
=\frac{q^2n_s}{\varepsilon b}\int_0^\infty e^{-2t}\Big(1+2t+2t^2+t^3+\frac{t^4}{4}\Big)dt\\
&=\frac{q^2n_s}{\varepsilon b}\Big(\frac12+\frac12+\frac12+\frac38+\frac3{16}\Big)
=\frac{33\,q^2n_s}{16\,\varepsilon b}.
\end{align*}
Since $Q^2$ is the probability that two independently placed electrons are both deeper than $z$, $\int Q^2dz$ is the mean of the smaller of their two depths. This is why $33/16$ appears rather than the 3 of the mean depth.

The total energy counts each pair once, so the energy per electron to be minimised contains $V_e/2$:
\[
e(b)=\frac{\hbar^2b^2}{8m}+\frac{3q^2N^*}{\varepsilon b},
\qquad N^*=n_{\rm dep}+\frac{11}{32}n_s .
\]
The condition $de/db=0$ reads $\hbar^2b/(4m)=3q^2N^*/(\varepsilon b^2)$, or
\begin{equation}
b^3=\frac{12mq^2N^*}{\hbar^2\varepsilon}.
\label{b}
\end{equation}
At this $b$ the second term of $e$ equals $\hbar^2b^2/(4m)$, so $e=3\hbar^2b^2/(8m)$. The subband level is the energy of one electron in the full field of the others. It contains all of $V_e$, so the missing half is added back:
\begin{equation}
E_0=e+\frac{V_e}{2}=\frac{3\hbar^2b^2}{8m}+\frac{33q^2n_s}{32\varepsilon b}.
\label{E0}
\end{equation}

\subsection*{The slope}

From \eqref{b}, $3b^2\,db/dn_s=(b^3/N^*)(11/32)$, so $db/dn_s=11b/(96N^*)$. Differentiating \eqref{E0},
\[
\frac{dE_0}{dn_s}=\frac{3\hbar^2b}{4m}\frac{db}{dn_s}
+\frac{33q^2}{32\varepsilon b}
-\frac{33q^2n_s}{32\varepsilon b^2}\frac{db}{dn_s}.
\]
In the first term use $\hbar^2b^2/m=12q^2N^*/(\varepsilon b)$, which is \eqref{b} rearranged:
\[
\frac{3\hbar^2b}{4m}\,\frac{11b}{96N^*}
=\frac{9q^2N^*}{\varepsilon b}\,\frac{11}{96N^*}=\frac{33q^2}{32\varepsilon b}.
\]
It equals the second term, and together they give $33q^2/(16\varepsilon b)$. The third term is $-(33q^2/32\varepsilon b)\,(11n_s/96N^*)$. Adding the slope $\pi\hbar^2/m$ from \eqref{mu} and multiplying by $\varepsilon/q^2$,
\begin{equation}
\Delta d=\frac{a_B}{4}+\frac{33}{16b}\left(1-\frac{11n_s}{192N^*}\right),
\qquad a_B=\frac{4\pi\varepsilon\hbar^2}{mq^2}.
\label{dd}
\end{equation}
The first term is the cost of filling a finite density of states. The second is electrostatic. At fixed $b$ it would be $33/(16b)$; the bracket is the reduction that arises because the wave function contracts as the field grows.

For $n_s\ll n_{\rm dep}$ the bracket tends to 1. For $n_s\gg n_{\rm dep}$ it tends to $1-32/192=5/6$, and the electrostatic part falls as $n_s^{-1/3}$, provided that one subband still suffices. If $\hbar\to0$ in the formula, both $a_B$ and $1/b$ vanish and the parallel-plate result returns.

\subsection*{Numbers for your channel}

You did not give a depletion charge, so I take $n_{\rm dep}=10^{-3}\ \mathrm{nm^{-2}}$. Then $\hbar^2/m=1.1373\ \mathrm{eV\,nm^2}$ and $q/\varepsilon=1.3919$ V nm. At $n_0=4\times10^{-3}\ \mathrm{nm^{-2}}$, $N^*=2.375\times10^{-3}\ \mathrm{nm^{-2}}$ and
\[
b=\left(\frac{12\times1.3919\times2.375\times10^{-3}}{1.1373}\right)^{1/3}\mathrm{nm^{-1}}
=0.3267\ \mathrm{nm^{-1}} .
\]
With $a_B=10.27$ nm,
\[
\Delta d=2.57\ \mathrm{nm}+6.31\ \mathrm{nm}\times0.9035=(2.57+5.70)\ \mathrm{nm}=8.27\ \mathrm{nm}.
\]
The mean depth is $3/b=9.2$ nm, which matches neither the electrostatic part nor the sum. Because $\Delta d$ is a local slope, it drifts: 9.2 nm at half this density and 7.7 nm at one and a half times it. The last value describes the channel formula alone; with the donor parameters assumed below, the barrier starts to fill before that density.

A grid solution of the coupled Schr\"odinger and Poisson equations, free of the trial function but with the same hard wall, gives 8.22 nm.

\paragraph{A barrier of finite height.}
The wave function enters the barrier as $e^{\kappa_bz}$, with $\kappa_b=\sqrt{2m(\Delta E_c-E_0)}/\hbar$. Matching $\psi'/\psi=\kappa_b$ at the interface and extending $\psi$ as a straight line puts its zero at $z=-1/\kappa_b$. To leading order the hard wall has moved towards the gate by that length. Measure $\mu$ from the barrier's straight-line potential continued to the interface, as \eqref{gate} requires. Moving the whole charge by $1/\kappa_b$ down a slope $q^2N/\varepsilon$ lowers $\mu$ by $q^2N/(\varepsilon\kappa_b)$. If the change of $\kappa_b$ with density is neglected, $\Delta d$ falls by $1/\kappa_b$. This is 1.69 nm with the level of the finite-barrier grid solution, $E_0=50.6$ meV, and 1.74 nm with the hard-wall $E_0=63.1$ meV. The neglected change of $\kappa_b$ would add about 7\%.

The grid solution with a 0.25 eV barrier gives 6.54 nm, a drop of 1.68 nm. Agreement this close is better than so simple an estimate can promise. At zero temperature and at this working density and depletion charge, the hard wall thus gives a value near 8 nm; within this Hartree model, penetration brings it to about 6.5 nm. Both values are larger if the density or the depletion charge is smaller, as long as only one subband is occupied. At this working density a much smaller depletion charge would let the second subband fill.

\subsection*{Threshold and quality of the straight line}

I continue with the hard wall. The trial function gives $\mu=77.40$ meV at $n_0$, so
\[
\mu_0=77.40\ \mathrm{meV}-1.3919\times8.27\times4\ \mathrm{meV}=31.35\ \mathrm{meV}.
\]
Equation \eqref{threshold} becomes
\[
V_t=(0.800-0.250-0.6264+0.0557+0.0314)\ \mathrm{V}=0.011\ \mathrm{V}.
\]
This is an extrapolated threshold; in \eqref{gate} the density vanishes at 0.005 V. Relative to the density from \eqref{gate} with the full $\mu(n_s)$, the straight line is 0.8\% low at $2\times10^{-3}\ \mathrm{nm^{-2}}$. It is low because $\Delta d$ decreases with density: the curve $\mu(n_s)$ lies below its tangent, so a given density needs less gate voltage than the line assumes. Dropping $\Delta d$ would make the capacitance too large by $8.27/40$, about 21\%.

\subsection*{When the barrier begins to fill}

In \eqref{profile} the slope vanishes at $y=N/N_D$, which is $x_m=d_D-N/N_D$ from the gate. There
\begin{equation}
E_{\min}=\Delta E_c-\mu(n_s)-\frac{q^2Nd_i}{\varepsilon}-\frac{q^2N^2}{2\varepsilon N_D}.
\label{emin}
\end{equation}
Each subtracted term grows with $n_s$, so raising the gate voltage lowers this minimum. Let $\delta$ be the height of the band edge above the Fermi level in a neutral donor layer. When $E_{\min}=\delta$, donors at the minimum begin to keep their electrons.

Insert \eqref{linear} with $n_s=N-n_{\rm dep}$, multiply by $\varepsilon/q^2$ and collect powers of $N$:
\[
\frac{N^2}{2N_D}+DN-G=0,\quad
D=d_i+\Delta d,\quad
G=\frac{\varepsilon(\Delta E_c-\delta-\mu_0)}{q^2}+\Delta d\,n_{\rm dep}.
\]
The positive root is
\begin{equation}
N_c=-N_DD+\sqrt{N_D^2D^2+2N_DG},\qquad n_c=N_c-n_{\rm dep}.
\label{nc}
\end{equation}
Neither $\phi_b$ nor $d_D$ appears: they affect the critical voltage, not the critical density. This requires $N_c<N_Dd_D$. In a thinner donor layer the minimum reaches the gate before it has fallen to $\delta$; from then on the barrier edge is lowest at the gate itself. For very dense doping, $N_DD^2\gg2G$, expanding the root gives $N_c\simeq G/D$; a thicker spacer then directly reduces the charge the channel can hold.

With $\delta=0.05$ eV as a model value, $D=18.27$ nm and
\[
G=\Big(\frac{0.25-0.05-0.03135}{1.3919}+0.00827\Big)\mathrm{nm^{-1}}=0.1294\ \mathrm{nm^{-1}} .
\]
Equation \eqref{nc} gives $N_c=(-0.01827+0.02434)\ \mathrm{nm^{-2}}=6.07\times10^{-3}\ \mathrm{nm^{-2}}$. Subtracting $n_{\rm dep}$ leaves $5.07\times10^{-3}\ \mathrm{nm^{-2}}$. Solving $E_{\min}=\delta$ with the full $\mu(n_s)$ instead gives
\[
n_c=5.08\times10^{-3}\ \mathrm{nm^{-2}}=5.08\times10^{11}\ \mathrm{cm^{-2}},
\qquad V_g=0.35\ \mathrm{V}.
\]
The full and linearised $\mu$ agree to about 0.1\% in $n_c$. The minimum lies 23.9 nm from the gate, inside the donor layer as required. Penetration lowers $\mu$ and so leaves more room in \eqref{emin}: the grid solution with the finite barrier puts the onset at $5.57\times10^{11}\ \mathrm{cm^{-2}}$.

\subsection*{Beyond the onset}

At zero temperature a neutral strip with $E_c=\delta$ and zero slope opens at the minimum. The channel-side edge of the strip meets the same two conditions as at onset, so $N$ stays at $N_c$. Further gate voltage shortens the depleted region next to the gate and adds electrons to the donors, while the channel density saturates.

I tested this by integrating Poisson's equation with thermally occupied donors at $k_BT=1$ meV. At 0.1 V and 0.2 V past onset the density is 5.050 and $5.057\times10^{-3}\ \mathrm{nm^{-2}}$. The linear law would have added $1.5\times10^{-3}\ \mathrm{nm^{-2}}$ between these voltages.

These densities are 0.6\% and 0.5\% below $n_c$. Most of the difference is a simple effect of temperature. With $u=E_c-\delta$, the ionised fraction is $f=1/(1+2e^{-u/k_BT})$. Multiplying $u''=(q^2N_D/\varepsilon)f$ by $u'$ and integrating from deep in a neutral strip to the spacer edge, where $u=u_s\gg k_BT$, gives
\[
\frac{q^2N^2}{2\varepsilon N_D}=\int_{-\infty}^{u_s}f\,du\simeq u_s-k_BT\ln2 .
\]
This acts like raising $\delta$ by 0.69 meV. By \eqref{emin}, $E_{\min}$ falls with density at the rate $(q^2/\varepsilon)(\Delta d+d_i+N/N_D)\simeq33\ \mathrm{eV\,nm^2}$, so the density should drop by about $0.021\times10^{-3}\ \mathrm{nm^{-2}}$. The computed drops are 0.032 and $0.025\times10^{-3}\ \mathrm{nm^{-2}}$. They are larger because the strip is still thin and not fully neutral: the integral then starts at the finite minimum of $u$ instead of $-\infty$, which makes it, and hence $N$, smaller. The excess shrinks as the gate voltage widens the strip.

This is the onset of parallel \emph{charge}. It is also the onset of parallel conduction if the donor electrons are mobile, through an impurity band or thermal release. Electrons frozen on isolated donors screen the gate without carrying current.

The one-subband assumption also has a limit. At onset the second subband lies 7 meV above the Fermi level in the hard-wall solution. It is empty at low temperature, but at room temperature, where $k_BT$ is about 26 meV, it would be populated, and $\mu(n_s)$ would have to be recomputed with several subbands. Equations \eqref{gate} and \eqref{linear} keep their form as long as the donors stay ionised; the value of $\Delta d$ changes. At this working density it rises, so the zero-temperature figures above do not carry over to room temperature. The remaining figures are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS
effective mass / electron mass: 0.067
relative permittivity: 13.0
depletion charge n_dep: 1.00 x 10^11 cm^-2
working density n_0: 4.00 x 10^11 cm^-2
donor density: 1.00 x 10^18 cm^-3
doped width d_D: 30.0 nm
spacer d_i: 10.0 nm
band offset: 0.250 eV
gate barrier phi_b: 0.800 V
neutral-layer gap delta: 0.050 eV
CHANNEL AT n_0, TRIAL FUNCTION, HARD WALL
hbar^2/m: 1.1373 eV nm^2
q/epsilon: 1.3919 V nm
effective Bohr radius a_B: 10.268 nm
decay constant b: 0.3267 nm^-1
mean depth 3/b: 9.18 nm
subband energy E0: 63.10 meV
Fermi energy mu: 77.40 meV
density-of-states part a_B/4: 2.57 nm
subband part of delta_d: 5.70 nm
delta_d: 8.27 nm
delta_d by quadrature: 8.27 nm
delta_d at 2 x 10^11 cm^-2: 9.16 nm
delta_d at 6 x 10^11 cm^-2: 7.72 nm
CHANNEL AT n_0, GRID SOLUTION
E0, hard wall: 61.78 meV
delta_d, hard wall: 8.22 nm
E0, finite barrier: 50.64 meV
delta_d, finite barrier: 6.54 nm
penetration length 1/kappa_b: 1.69 nm
GATE LAW
donor term q N_D d_D^2/(2 eps): 0.6264 V
intercept mu_0: 31.35 meV
extrapolated threshold V_t: 0.0107 V
gate voltage at vanishing density: 0.0049 V
gate voltage at n_0: 0.2794 V
linear-law error at 2 x 10^11 cm^-2: -0.84 %
linear-law error at onset: -0.07 %
BARRIER-CHARGE ONSET
critical density, full mu(n): 5.082 x 10^11 cm^-2
critical density, linear mu: 5.075 x 10^11 cm^-2
critical gate voltage, full mu(n): 0.3519 V
critical gate voltage, linear mu: 0.3516 V
band minimum, distance from gate: 23.92 nm
E1 - mu at onset, hard wall: 7.32 meV
critical density, finite barrier: 5.566 x 10^11 cm^-2
density 0.1 V past onset: 5.050 x 10^11 cm^-2
density 0.2 V past onset: 5.057 x 10^11 cm^-2
thermal energy in that test: 1.0 meV
\end{verbatim}
